## Freeze-out temperature of a cooling reactive gas

**Student:** A hot oxidation gas containing NO is cooled. At each temperature it has an equilibrium conversion to NO₂. Why not use the equilibrium at the outlet temperature?

**Lecturer:** Because the reaction needs time. Let us state a model in which its relaxation rate falls during cooling. The reaction is

$$\mathrm{NO}+\tfrac12\mathrm{O_2}\rightleftharpoons\mathrm{NO_2}.$$

Let $x$ be the fraction of the total NO + NO₂ present as NO₂. That total is conserved, the gas is ideal, and oxygen is in such excess that its partial pressure $p$ stays constant. The forward rate is $r_+(1-x)$ and the backward rate $r_-x$, with coefficients that depend on temperature alone. Then

$$\frac{dx}{dt}=r_+(1-x)-r_-x=-k\,(x-x_{\rm eq}),\qquad k=r_++r_-,\quad x_{\rm eq}=\frac{r_+}{k}.$$

As a further premise, the relaxation rate is $k(T)=k_0e^{-E/RT}$ with $E>0$. The gas cools at a constant rate $q=-dT/dt>0$ from $T_0$ to $T_e$.

**Student:** Where does a freeze-out temperature enter? The rate never drops to zero at any particular point.

**Lecturer:** It enters through the amount of reaction still to come. Define the remaining reaction integral

$$\Phi(T)=\int_{t(T)}^{t(T_e)}k\,dt=\frac1q\int_{T_e}^{T}k(T')\,dT'.$$

Dividing $dx/dt$ by $dT/dt=-q$ gives $dx/dT=(k/q)(x-x_{\rm eq})$. Since $d\Phi/dT=k/q$,

$$\frac{d}{dT}\left(xe^{-\Phi}\right)=-\frac kq\,x_{\rm eq}e^{-\Phi}.$$

Integrate from $T_e$, where $\Phi=0$, to $T_0$, where $\Phi=\Phi_0$, and use $u=\Phi(T)$ as the variable:

$$x(T_e)=x(T_0)e^{-\Phi_0}+\int_0^{\Phi_0}x_{\rm eq}\big(T(u)\big)\,e^{-u}\,du.$$

The final composition is thus an average over past equilibria with weight $e^{-u}$, plus a remnant of the initial state. For large $\Phi_0$ the remnant vanishes and the mean of $u$ is $\int_0^\infty ue^{-u}du=1$. That motivates the criterion $\Phi(T_f)=1$.

### Evaluating the integral

**Student:** The integral of $e^{-E/RT}$ over temperature is not elementary. How do you get a simple condition?

**Lecturer:** By bounding it. Let

$$S(T)=\frac{RT^2}{Eq}\,k(T).$$

The derivative of $k$ is $kE/(RT^2)$, so

$$\frac{dS}{dT}=\frac{k}{q}\left(1+\frac{2RT}{E}\right).$$

Between $T_e$ and $T$ the bracket lies between 1 and $1+2RT/E$. Integration therefore gives

$$\frac{S(T)-S(T_e)}{1+2RT/E}\le\Phi(T)\le S(T)-S(T_e).$$

If $E/(RT)\gg1$ and $S(T_e)\ll S(T)$, both bounds approach $S(T)$. Setting $S(T_f)=1$ then gives the leading-order freeze-out condition

$$\boxed{k(T_f)=\frac{Eq}{RT_f^2}}$$

Because $S$ increases with $T$, this equation has at most one solution. A solution lies inside the cooling range if $S(T_e)<1<S(T_0)$.

**Student:** Both sides contain $T_f$. How can you claim a logarithmic dependence on the cooling rate?

**Lecturer:** Put $y=E/(RT_f)$ and take the logarithm of the condition:

$$y+2\ln y=\ln\frac{k_0E}{Rq}.$$

With the Lambert function $W$, defined by $We^W=z$, the solution is

$$y=2W\!\left(\frac12\sqrt{\frac{k_0E}{Rq}}\right).$$

Differentiating the logarithmic equation gives $(1+2/y)\,dy=-d\ln q$, hence

$$\frac{d(1/T_f)}{d\ln q}=-\frac RE\,\frac{1}{1+2RT_f/E}.$$

For $y\gg1$ the slope tends to $-R/E$. To leading order $1/T_f$ is linear in $\ln q$, and faster cooling raises $T_f$.

### From temperature to composition

**Student:** You have a temperature, but the average runs over a range of temperatures. Does a large $E/(RT_f)$ make the final composition equal to equilibrium at $T_f$?

**Lecturer:** Not by itself. The equilibrium must also change little over the range that carries the weight. Take the reaction enthalpy $\Delta H<0$ and entropy $\Delta S$ as independent of temperature. With $p^\circ=1$ bar, define

$$K(T)=\sqrt{\frac p{p^\circ}}\;e^{-\Delta H/RT+\Delta S/R},\qquad x_{\rm eq}=\frac{K}{1+K}.$$

Here $K$ is the equilibrium ratio of NO₂ to NO. Write $K_f=K(T_f)$, $x_f=x_{\rm eq}(T_f)$, $\eta=-\Delta H/E$ and

$$z=\frac ER\left(\frac1{T_f}-\frac1T\right).$$

Then $K=K_fe^{-\eta z}$ and, since $S(T_f)=1$,

$$\ln S(T)=z+2\ln\frac T{T_f}=z-2\ln\left(1-\frac zy\right).$$

Let $y\to\infty$ at fixed $z$, with $S(T_e)\to0$ and $S(T_0)\to\infty$. The last logarithm vanishes and $\Phi/S\to1$, so $u\to e^z$ and $K\to K_fu^{-\eta}$. The integrand is bounded by $e^{-u}$, so the limit may be taken under the integral:

$$x_\infty=\int_0^\infty\frac{K_f}{K_f+u^\eta}\,e^{-u}\,du.$$

**Student:** That still contains $\eta$. When does it reduce to $x_f$?

**Lecturer:** When $\eta\ll1$. Since $dx_{\rm eq}/d\ln K=x_{\rm eq}(1-x_{\rm eq})\le1/4$, and $\ln K$ differs from $\ln K_f$ by $-\eta\ln u$,

$$|x_\infty-x_f|\le\frac{\eta J}{4},\qquad J=\int_0^\infty|\ln u|\,e^{-u}\,du.$$

Numerically, $J$ is 1.02. Expanding to first order in $\eta$ and using $\int_0^\infty e^{-u}\ln u\,du=-\gamma$, where $\gamma$ is Euler's constant, gives

$$x_\infty=x_f+\gamma\,\eta\,x_f(1-x_f)+O(\eta^2).$$

So the equilibrium at $T_f$ is the leading approximation for $y\gg1$ and $\eta\ll1$. The first correction is positive for this exothermic conversion.

### Gas cooling from 1300 K

**Student:** Show me with numbers, and check the approximation against the full average.

**Lecturer:** The model gas cools from 1300 K to 300 K at 1000 K/s, with $p/p^\circ$ equal to 0.2. The assumed kinetic parameters are $k_0$ = 10¹⁴ s⁻¹ and $E$ = 200 kJ/mol. The assumed reaction enthalpy and entropy are −60 kJ/mol and −75 J/(mol K). The results belong to this model.

The Lambert formula gives $y$ = 28.7, and therefore

$$T_f=\frac{E}{Ry}.$$

This is 838 K. The relaxation rate there is 34.2 s⁻¹, equal to $Eq/(RT_f^2)$. At the ends of the cooling range, $S(T_0)$ is 6.47 × 10⁴ and $S(T_e)$ is 5.63 × 10⁻²⁴, so the freeze-out point lies inside it. Direct integration gives $\Phi(T_f)$ = 0.937, between the two bounds derived above.

The conversions to NO₂ are:

| Quantity | Conversion |
|---|---:|
| Equilibrium at 1300 K | 0.0137 |
| Equilibrium at $T_f$ | 0.229 |
| Limiting integral $x_\infty$ | 0.267 |
| Full average over the cooling path | 0.261 |
| Equilibrium at 300 K | 1.00 |

The full average uses the integral $\Phi(T)$ without the large-$y$ approximation. Its initial-state remnant is below $e^{-100}$ and is omitted.

**Student:** The full average is not the same as the equilibrium at $T_f$.

**Lecturer:** It is higher by 0.0319, in the direction of the first-order correction. Here $\eta$ is 0.300, and the bound $\eta J/4$ is 0.0762.

**Student:** And if the gas cools ten times faster?

**Lecturer:** The same formula then gives a freeze-out temperature of 906 K, and the equilibrium conversion at that temperature is 0.135. Faster cooling thus freezes in a hotter equilibrium, with less NO converted to NO₂.